**Downward curvature of the four-band hole energies**

The program tests the statement that both energies of the Luttinger Hamiltonian curve downward along every line through $\mathbf k=0$ if and only if $\gamma_1>2|\gamma_2|$ and $\gamma_1>2|\gamma_3|$. Here $\gamma_1,\gamma_2,\gamma_3$ are the Luttinger parameters, and the coefficient $c=-(2A)^{-1}d^2E/dk^2$, with $A=\hbar^2/2m_0$, is positive for downward curvature. It asserts the matrix algebra, the energy formula at random wavevectors, and the agreement of the criterion with a scan of directions for 300 random parameter sets, of which 113 curve downward everywhere and 187 do not. It also asserts the flat bands at equality, the transverse curvature formula, the small-$k$ limit of a six-band model and that model's closed energies along [111]. For rough silicon parameters the margins are 3.62 and 1.40, so the criterion holds. An altered set with $\gamma_3=2.3$ passes along [100] and [110] but fails along [111]. In the six-band model with the rough silicon parameters, coupling to the split-off band makes the light band along [111] bend upward between about 0.27 and 0.54 nm⁻¹, away from the band top to which the criterion applies.

## Program and output

```python
# Result under test: both energies of the four-band (J=3/2) Luttinger Hamiltonian
# curve downward along every line through k=0 if and only if
#     g1 > 2|g2|  and  g1 > 2|g3|.
# g1, g2, g3: Luttinger parameters; A = hbar^2/(2 m0); electron energy, band top at 0.
# Curvature coefficient c = -(d^2E/dk^2)/(2A): positive means downward; m/m0 = 1/c.
# w = 3(kx^2 ky^2 + ky^2 kz^2 + kz^2 kx^2)/k^4 labels the direction.
# A six-band model (p orbitals with spin, splitting Delta) sizes the neglected band.
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

rng = np.random.default_rng(7)
A = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # eV nm^2

# Spin-3/2 matrices from the ladder operator
m = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(3.75 - m[1:] * (m[1:] + 1)), 1).astype(complex)
J = [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m).astype(complex)]
PAIRS = [(1, 2), (2, 0), (0, 1)]


def anti(a, b):
    return a @ b + b @ a


def four_band(k, g):
    """Luttinger Hamiltonian in units of A; k may be an array of vectors."""
    k = np.asarray(k, float)
    g1, g2, g3 = g
    k2 = np.sum(k**2, axis=-1)[..., None, None]
    h = (g1 + 2.5 * g2) * k2 * np.eye(4)
    for i in range(3):
        h = h - 2 * g2 * (k[..., i]**2)[..., None, None] * (J[i] @ J[i])
    for i, j in PAIRS:
        h = h - 2 * g3 * (k[..., i] * k[..., j])[..., None, None] * anti(J[i], J[j])
    return -h


def direction_weight(k):
    k = np.asarray(k, float)
    p = sum(k[..., i]**2 * k[..., j]**2 for i, j in PAIRS)
    return 3 * p / np.sum(k**2, axis=-1)**2


def line_coefficients(n, g):
    """Second difference of the sorted matrix eigenvalues along a line through k=0."""
    n = np.asarray(n, float)
    n = n / np.linalg.norm(n, axis=-1, keepdims=True)
    h = 0.5
    e_plus = np.linalg.eigvalsh(four_band(h * n, g))
    e_minus = np.linalg.eigvalsh(four_band(-h * n, g))
    e_zero = np.linalg.eigvalsh(four_band(0 * n, g))
    return -(e_plus + e_minus - 2 * e_zero) / (2 * h**2)


# Test: the five matrices anticommute, square to one, and carry the Hamiltonian
gam = [anti(J[i], J[j]) / np.sqrt(3) for i, j in PAIRS]
gam += [(J[0] @ J[0] - J[1] @ J[1]) / np.sqrt(3), J[2] @ J[2] - 1.25 * np.eye(4)]
for a in range(5):
    for b in range(5):
        assert np.allclose(anti(gam[a], gam[b]), 2 * (a == b) * np.eye(4), atol=1e-12)

worst_energy = 0.0
for _ in range(200):
    g = rng.uniform(-5, 5, 3)
    k = rng.normal(size=3)
    x, y, z = k
    k2 = k @ k
    d = [np.sqrt(3) * g[2] * y * z, np.sqrt(3) * g[2] * z * x,
         np.sqrt(3) * g[2] * x * y, np.sqrt(3) / 2 * g[1] * (x*x - y*y),
         g[1] * (z*z - (x*x + y*y) / 2)]
    rebuilt = -(g[0] * k2 * np.eye(4) - 2 * sum(c * s for c, s in zip(d, gam)))
    assert np.allclose(rebuilt, four_band(k, g), atol=1e-10)
    w = direction_weight(k)
    root = np.sqrt((1 - w) * g[1]**2 + w * g[2]**2)
    formula = -k2 * (g[0] + 2 * root * np.array([1, 1, -1, -1]))
    error = np.max(np.abs(formula - np.linalg.eigvalsh(four_band(k, g))))
    worst_energy = max(worst_energy, error / (1 + k2))
assert worst_energy < 1e-10

# Test: range of the direction weight, and the directions that reach its ends
sample = rng.normal(size=(20000, 3))
weights = direction_weight(sample)
assert weights.min() >= 0 and weights.max() <= 1 + 1e-12
assert abs(direction_weight([1, 0, 0])) < 1e-14
assert abs(direction_weight([1, -1, 1]) - 1) < 1e-14

# Test: the criterion against a scan of directions, for parameters of either sign
grid = np.array([v for v in itertools.product(range(-3, 4), repeat=3) if any(v)])
n_down = n_not = 0
for _ in range(300):
    g = np.array([rng.uniform(-1, 6), rng.uniform(-2.5, 2.5), rng.uniform(-2.5, 2.5)])
    all_down = bool(np.all(line_coefficients(grid, g) > 0))
    criterion = g[0] > 2 * abs(g[1]) and g[0] > 2 * abs(g[2])
    assert all_down == criterion
    n_down += all_down
    n_not += not all_down
assert n_down > 30 and n_not > 30

# Silicon: rough typical parameters
si = (4.3, 0.34, 1.45)
delta = 0.044            # eV, rough
temperature = 300.0      # K
remote_gap = 3.4         # eV, rough distance to the nearest band outside the six-band model
k_example = 0.2          # 1/nm
directions = {"[100]": (1, 0, 0), "[110]": (1, 1, 0), "[111]": (1, 1, 1)}
unit = {s: np.array(v) / np.linalg.norm(v) for s, v in directions.items()}
coef = {s: line_coefficients(v, si) for s, v in unit.items()}

# Test: equality leaves a flat band
flat_111 = line_coefficients(unit["[111]"], (4.3, 0.34, 2.15)).min()
flat_100 = line_coefficients(unit["[100]"], (4.3, -2.15, 1.45)).min()
assert abs(flat_111) < 1e-12 and abs(flat_100) < 1e-12

# Test: transverse curvature of the upper band at k along [100]
h = 1e-3
top = [np.linalg.eigvalsh(four_band([1, s, 0], si))[-1] for s in (-h, 0, h)]
transverse = -(top[0] + top[2] - 2 * top[1]) / (2 * h**2)
transverse_formula = si[0] + abs(si[1]) - 3 * si[2]**2 / abs(si[1])
assert abs(transverse - transverse_formula) < 1e-2   # truncation error of order h^2

# Six-band Hamiltonian in the basis (X, Y, Z) times spin, in eV
levi = np.zeros((3, 3, 3))
for i, j, l in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, l], levi[i, l, j] = 1, -1
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.diag([1, -1])]
spin_orbit = sum(np.kron(-1j * levi[i], pauli[i]) for i in range(3))


def six_band_energies(k, g, split):
    k = np.asarray(k, float)
    g1, g2, g3 = g
    orbital = -6 * g3 * np.outer(k, k)
    for i in range(3):
        orbital[i, i] = -(g1 + 4*g2) * k[i]**2 - (g1 - 2*g2) * (k @ k - k[i]**2)
    ham = A * np.kron(orbital, np.eye(2)) + split / 3 * (spin_orbit - np.eye(6))
    return np.linalg.eigvalsh(ham)


def six_band_coefficient(k, n, band):
    step = 2e-3
    e = [six_band_energies((k + s) * n, si, delta)[band] for s in (-step, 0, step)]
    return -(e[0] + e[2] - 2 * e[1]) / (2 * A * step**2)


# Test: small-k limit of the six-band model gives the four-band curvatures
for _ in range(20):
    n = rng.normal(size=3)
    n /= np.linalg.norm(n)
    small = 2e-3
    limit = -six_band_energies(small * n, si, delta)[2:] / (A * small**2)
    assert np.allclose(limit, line_coefficients(n, si), atol=5e-3)  # order k^2 remainder

# Test: closed [111] light-band energy and unchanged heavy band
n111, n110 = unit["[111]"], unit["[110]"]
for k in (0.05, 0.2, 0.5, 0.9):
    q = A * k * k
    e = six_band_energies(k * n111, si, delta)
    light = (-(si[0] + si[2]) * q - delta / 2
             + np.sqrt(delta**2 / 4 - delta * si[2] * q + 9 * si[2]**2 * q**2))
    assert abs(e[2] - light) < 1e-12
    assert abs(e[5] + (si[0] - 2 * si[2]) * q) < 1e-12

# Window in which the six-band light band along [111] bends upward
k_start = brentq(lambda k: six_band_coefficient(k, n111, 2), 0.1, 0.35)
k_end = brentq(lambda k: six_band_coefficient(k, n111, 2), 0.4, 0.7)
assert six_band_coefficient((k_start + k_end) / 2, n111, 2) < 0
depth_start = -six_band_energies(k_start * n111, si, delta)[2]
depth_end = -six_band_energies(k_end * n111, si, delta)[2]
scan_k = np.linspace(0.02, 1.0, 197)
scan_c = np.array([six_band_coefficient(k, n110, 5) for k in scan_k])
i_min = int(np.argmin(scan_c))

thermal = const.k * temperature / const.e
k_light = np.sqrt(thermal / (A * coef["[111]"].max()))
k_heavy = np.sqrt(thermal / (A * coef["[110]"].min()))
light_six = -six_band_energies(k_light * n111, si, delta)[2]
heavy_six = -six_band_energies(k_heavy * n110, si, delta)[5]

print(f"hbar^2/(2 m0) = {A:.5f} eV nm^2")
print(f"Silicon, rough inputs: g1 = {si[0]}, g2 = {si[1]}, g3 = {si[2]}")
print(f"Rough split-off energy = {delta:.3f} eV; temperature = {temperature:.0f} K")
print(f"Margin g1 - 2|g2| = {si[0] - 2*abs(si[1]):.3f}")
print(f"Margin g1 - 2|g3| = {si[0] - 2*abs(si[2]):.3f}")
print(f"Random parameter sets: {n_down} all downward, {n_not} not; criterion right in all")
print(f"Directions scanned per set (with repeats): {len(grid)}")
for s in directions:
    c = coef[s]
    print(f"{s}: w = {direction_weight(unit[s]):.3f}, "
          f"c heavy = {c.min():.4f}, c light = {c.max():.4f}")
    print(f"{s}: m heavy = {1/c.min():.4f} m0, m light = {1/c.max():.4f} m0")
print(f"Example wavevector = {k_example:.2f} 1/nm; A k^2 = {A*k_example**2:.6f} eV")
for s in directions:
    e4 = A * k_example**2 * coef[s]
    e6 = -six_band_energies(k_example * unit[s], si, delta)
    print(f"{s} four-band energies: heavy {-e4.min():.5f} eV, light {-e4.max():.5f} eV")
    print(f"{s} six-band energies: heavy {-e6[5]:.5f} eV, light {-e6[2]:.5f} eV")
altered = (4.3, 0.34, 2.3)
print(f"Altered set: g1 = {altered[0]}, g2 = {altered[1]}, g3 = {altered[2]}")
for s in directions:
    print(f"Altered set {s}: smaller c = {line_coefficients(unit[s], altered).min():.4f}")
print(f"Silicon, k along [100], upper band: transverse c = {transverse:.2f}")
print(f"Thermal energy kB T = {thermal:.5f} eV")
print(f"[111] light band, four-band depth kB T at k = {k_light:.4f} 1/nm")
print(f"  six-band depth there = {light_six:.5f} eV ({100*(light_six/thermal-1):.1f} %)")
print(f"[110] heavy band, four-band depth kB T at k = {k_heavy:.4f} 1/nm")
print(f"  six-band depth there = {heavy_six:.5f} eV ({100*(heavy_six/thermal-1):.1f} %)")
print(f"[111] six-band light band bends upward from k = {k_start:.4f} to {k_end:.4f} 1/nm")
print(f"  depths at the two ends = {depth_start:.5f} and {depth_end:.5f} eV")
print(f"[110] six-band heavy band, k from {scan_k[0]:.2f} to {scan_k[-1]:.2f} 1/nm:")
print(f"  least c = {scan_c[i_min]:.4f} at k = {scan_k[i_min]:.3f} 1/nm")
print(f"Rough distance to remote bands = {remote_gap:.1f} eV")
print(f"Energy ratio kB T/distance = {100*thermal/remote_gap:.2f} %")
print("PASS")
```

Running it gives:

```
hbar^2/(2 m0) = 0.03810 eV nm^2
Silicon, rough inputs: g1 = 4.3, g2 = 0.34, g3 = 1.45
Rough split-off energy = 0.044 eV; temperature = 300 K
Margin g1 - 2|g2| = 3.620
Margin g1 - 2|g3| = 1.400
Random parameter sets: 113 all downward, 187 not; criterion right in all
Directions scanned per set (with repeats): 342
[100]: w = 0.000, c heavy = 3.6200, c light = 4.9800
[100]: m heavy = 0.2762 m0, m light = 0.2008 m0
[110]: w = 0.750, c heavy = 1.7656, c light = 6.8344
[110]: m heavy = 0.5664 m0, m light = 0.1463 m0
[111]: w = 1.000, c heavy = 1.4000, c light = 7.2000
[111]: m heavy = 0.7143 m0, m light = 0.1389 m0
Example wavevector = 0.20 1/nm; A k^2 = 0.001524 eV
[100] four-band energies: heavy -0.00552 eV, light -0.00759 eV
[100] six-band energies: heavy -0.00552 eV, light -0.00754 eV
[110] four-band energies: heavy -0.00269 eV, light -0.01042 eV
[110] six-band energies: heavy -0.00249 eV, light -0.00992 eV
[111] four-band energies: heavy -0.00213 eV, light -0.01097 eV
[111] six-band energies: heavy -0.00213 eV, light -0.01001 eV
Altered set: g1 = 4.3, g2 = 0.34, g3 = 2.3
Altered set [100]: smaller c = 3.6200
Altered set [110]: smaller c = 0.3018
Altered set [111]: smaller c = -0.3000
Silicon, k along [100], upper band: transverse c = -13.91
Thermal energy kB T = 0.02585 eV
[111] light band, four-band depth kB T at k = 0.3070 1/nm
  six-band depth there = 0.02031 eV (-21.4 %)
[110] heavy band, four-band depth kB T at k = 0.6199 1/nm
  six-band depth there = 0.01402 eV (-45.8 %)
[111] six-band light band bends upward from k = 0.2722 to 0.5396 1/nm
  depths at the two ends = 0.01691 and 0.03991 eV
[110] six-band heavy band, k from 0.02 to 1.00 1/nm:
  least c = -0.2450 at k = 0.510 1/nm
Rough distance to remote bands = 3.4 eV
Energy ratio kB T/distance = 0.76 %
PASS
```
